# Exact ground-state embedding of a fragment by the Schmidt decomposition

**Q.** You claim that a fragment with $m$ quantum states needs at most $m$ states of its surroundings to reproduce the ground state of the whole system, however large the surroundings are. A chain of six sites with four states each has $4^6=4096$ basis states. If the fragment is one site, the other five have $4^5=1024$. How could four of them be enough?

**A.** Four of the original basis states would not be enough in general. Four suitably chosen superpositions are, and the choice depends on the ground state.

Let the fragment $A$ have an orthonormal basis $|a\rangle$ with $m$ members, and the environment $E$ a basis $|i\rangle$ with $n$ members, both finite. A normalized ground state $|\Psi\rangle$ of the Hamiltonian $H$, with energy $E_0$, can be expanded and then grouped by fragment state:

$$|\Psi\rangle=\sum_{a=1}^{m}\sum_{i=1}^{n}M_{ai}\,|a\rangle|i\rangle=\sum_{a=1}^{m}|a\rangle|\phi_a\rangle,\qquad |\phi_a\rangle=\sum_{i=1}^{n}M_{ai}|i\rangle .$$

The vector $|\phi_a\rangle$ is the state of the environment that accompanies fragment state $|a\rangle$. It is not normalized: $\langle\phi_a|\phi_a\rangle$ is the probability of finding the fragment in $|a\rangle$. There are $m$ such vectors, so they span a space of some dimension $r\le m$. They also live in an $n$-dimensional space, so

$$r\le\min(m,n).$$

Every other direction in the environment is absent from $|\Psi\rangle$.

**Q.** For electrons I doubt the first line already. Fermion operators on different sites anticommute, so the space is not a simple product.

**A.** The product structure follows from an ordering convention. Write every occupation state with the fragment's creation operators to the left of the environment's, all acting on the vacuum, and call the result $|a\rangle|i\rangle$. These states form an orthonormal basis labelled by pairs $(a,i)$, which is all the expansion needs.

The anticommutation signs appear in the matrix elements of operators. An environment operator $c_e$ must pass the $N_a$ fragment creation operators before it reaches its own, which gives a factor $(-1)^{N_a}$. These signs belong to the matrix of $H$ and do not affect the counting.

**Q.** The $|\phi_a\rangle$ may overlap, and some may be linearly dependent. A usable bath should be orthonormal.

**A.** The fragment's density matrix supplies the right combinations. For an operator $O$ that acts on the fragment alone,

$$\langle\Psi|O|\Psi\rangle=\sum_{ab}\langle b|O|a\rangle\langle\phi_b|\phi_a\rangle=\mathrm{Tr}(\rho\,O),\qquad \rho_{ab}=\langle\phi_b|\phi_a\rangle=(MM^\dagger)_{ab}.$$

This $m\times m$ matrix is Hermitian, so it has orthonormal eigenvectors $|u_k\rangle$ with real eigenvalues $p_k$. Let $U_{ak}=\langle a|u_k\rangle$, so that $\sum_a\rho_{ba}U_{ak}=p_kU_{bk}$. Define

$$|\beta_k\rangle=\sum_a U_{ak}^*\,|\phi_a\rangle .$$

In the overlap of two of these vectors, the coefficient on the left is conjugated once more and becomes $U_{ak}$. With $\langle\phi_a|\phi_b\rangle=\rho_{ba}$,

$$\langle\beta_k|\beta_l\rangle=\sum_{ab}U_{ak}U_{bl}^*\,\rho_{ba}=\sum_b U_{bl}^*\,p_kU_{bk}=p_k\,\delta_{kl}.$$

The last step uses the orthonormality of the eigenvectors. The $|\beta_k\rangle$ are therefore orthogonal, and $p_k=\langle\beta_k|\beta_k\rangle\ge0$. If $p_k=0$, the vector $|\beta_k\rangle$ is zero and drops out.

**Q.** Does the ground state keep a simple form in terms of these vectors?

**A.** Insert the definition and use the completeness relation $\sum_kU_{bk}U_{ak}^*=\delta_{ab}$:

$$\sum_k|u_k\rangle|\beta_k\rangle=\sum_{ab}\Big(\sum_kU_{bk}U_{ak}^*\Big)|b\rangle|\phi_a\rangle=\sum_a|a\rangle|\phi_a\rangle=|\Psi\rangle .$$

For each nonzero $p_k$ set $|b_k\rangle=|\beta_k\rangle/\sqrt{p_k}$. Then

$$|\Psi\rangle=\sum_{k=1}^{r}\sqrt{p_k}\;|u_k\rangle|b_k\rangle,\qquad \langle b_k|b_l\rangle=\delta_{kl},\qquad \sum_kp_k=1 .$$

This is the Schmidt decomposition. The number of terms is the same $r$ as before, because $U$ is invertible and so the $|\beta_k\rangle$ span the same space as the $|\phi_a\rangle$. The $|b_k\rangle$ are the bath states.

Two limits show what $r$ measures. If fragment and environment are not entangled, $|\Psi\rangle$ is a single product, $r=1$, and one bath state suffices. This is a stronger condition than the absence of interaction: a Slater determinant whose orbitals extend over both parts is entangled, and the chain without repulsion discussed below needs four bath states. If the fragment is larger than the environment, $r\le n<m$, and the bath can at most become the whole environment.

**Q.** So far you have rewritten a known vector. An embedding should be a smaller quantum problem whose solution is that vector. Why should the ground state of the small problem be the right one?

**A.** Let $P$ project onto all products of a fragment state with a bath state:

$$P=1_A\otimes\sum_{k=1}^{r}|b_k\rangle\langle b_k| .$$

Its range has dimension $mr\le m^2$. The Schmidt form shows that $|\Psi\rangle$ lies in this range, so $P|\Psi\rangle=|\Psi\rangle$. The embedded Hamiltonian is $H_{\rm emb}=PHP$, restricted to the range of $P$. It satisfies

$$H_{\rm emb}|\Psi\rangle=PHP|\Psi\rangle=PH|\Psi\rangle=E_0\,P|\Psi\rangle=E_0|\Psi\rangle ,$$

so $|\Psi\rangle$ is an eigenstate with the original energy. No embedded state lies lower. Any normalized $|\chi\rangle$ in the range has $P|\chi\rangle=|\chi\rangle$, hence

$$\langle\chi|H_{\rm emb}|\chi\rangle=\langle\chi|H|\chi\rangle\ge E_0 .$$

The restriction to the range matters. On the full space, $PHP$ gives zero for every vector orthogonal to the range, and if $E_0$ were positive those spurious zeros would lie below it.

**Q.** I can accept that fragment properties come out right. Surely information about the environment is lost, since most of its states were thrown away?

**A.** For expectation values in the ground state nothing is lost. For any operator $O$ on the full system, including one that acts far from the fragment,

$$\langle\Psi|O|\Psi\rangle=\langle\Psi|POP|\Psi\rangle .$$

The condition is that $O$ be projected as a whole, in the same way as $H$. For a product this means $PO_1O_2P$, which in general differs from $PO_1P\,PO_2P$. Response functions such as susceptibilities involve excited states and are not covered, even on the fragment. The discarded environment states have zero amplitude in $|\Psi\rangle$, so they cannot contribute to its expectation values.

**Q.** Show me numbers. Take the six-site chain.

**A.** Take an open Hubbard chain with hopping $t$, repulsion $U=4t$ and chemical potential $\mu=U/2=2t$:

$$H=-t\sum_{s=1}^{5}\sum_\sigma\big(c^\dagger_{s\sigma}c_{s+1,\sigma}+\text{h.c.}\big)+U\sum_{s=1}^{6}n_{s\uparrow}n_{s\downarrow}-\mu N .$$

All particle numbers are allowed. The ground state has $N=6$, one electron per site, and it is unique: the next level lies $0.401\,t$ higher. Its energy is $E_0=-15.0926\,t$. Adding back $\mu N=2t\times6=12\,t$ gives $-3.0926\,t$ for hopping and repulsion together.

Let the fragment be the third site, with states empty, $\downarrow$, $\uparrow$ and double. Then $m=4$, $n=1024$, and the calculation finds $r=4$. The embedded problem is a $16\times16$ matrix. Its lowest eigenvalue is $-15.0926\,t$, and its eigenvector has overlap $1.0000000000$ with the full ground state. The spin correlation $\langle S^z_1S^z_2\rangle$ between the first two sites, both in the environment, is $-0.1790\,\hbar^2$ in both calculations.

**Q.** What do the four bath states look like? Are they orbitals?

**A.** No, they are many-electron states of the other five sites. $H$ conserves the particle number and the total $S^z$, and the unique ground state has $N=6$ and $S^z=0$. The partner of the empty site therefore holds six electrons on five sites, the partners of $\uparrow$ and $\downarrow$ hold five, and the partner of the doubly occupied site holds four. The $\uparrow$ and $\downarrow$ partners differ in $S^z$.

All four partners thus differ in a conserved quantum number and are orthogonal, so $\rho$ is diagonal in the site states. The bath states are the $|\phi_a\rangle$ themselves, after normalization.

The weights follow from one number, the double occupancy $d=\langle n_\uparrow n_\downarrow\rangle$ of the site. The exchange $c_{s\sigma}\to(-1)^sc^\dagger_{s\sigma}$ turns $n_{s\sigma}$ into $1-n_{s\sigma}$. The hopping term keeps its form, because the alternating sign cancels the sign from reordering two fermion operators. The on-site terms become

$$U(1-n_\uparrow)(1-n_\downarrow)-\tfrac U2(2-n_\uparrow-n_\downarrow)=Un_\uparrow n_\downarrow-\tfrac U2(n_\uparrow+n_\downarrow),$$

which is their original form. A unique ground state must map to itself up to a phase, so $\langle n_\sigma\rangle=1-\langle n_\sigma\rangle=\tfrac12$. Hence

$$p_{\rm double}=d,\qquad p_\uparrow=p_\downarrow=\tfrac12-d,\qquad p_{\rm empty}=1-2\big(\tfrac12-d\big)-d=d .$$

With $d=0.0981$ the weights are $0.0981$, $0.4019$, $0.4019$ and $0.0981$, in agreement with the eigenvalues of $\rho$. The repulsion makes the singly occupied states the more probable ones.

**Q.** Two weights are only ten percent. Could you drop those bath states?

**A.** Only at a cost in energy. Suppose a bath space $W$ of any kind gives an embedded ground energy equal to $E_0$, and the full ground state is unique. The embedded ground vector then has $\langle H\rangle=E_0$. A state with any component on higher levels would have a larger average, so this vector must be $|\Psi\rangle$. Thus $|\Psi\rangle$ lies in $A\otimes W$, and each $|\phi_a\rangle$, being the environment part that belongs to $|a\rangle$, lies in $W$. Therefore $\dim W\ge r$, and a smaller bath gives an energy strictly above $E_0$.

In the chain, removing one bath state and keeping the other three fixed raises the lowest energy to $-14.5635\,t$, which is $0.5290\,t$ above $E_0$. Three states chosen afresh can cost less than this, but they cannot reach $E_0$.

**Q.** The output gives that same energy whichever of the four is removed. The weights differ by a factor of four, so that looks suspicious.

**A.** It follows from the structure of this example. A product $|a\rangle|b_k\rangle$ has $N=6$ and $S^z=0$ only if $b_k$ is the partner of $a$. In this sector the embedded problem has four states, one for each site state. Hopping changes the fragment's occupation by one, so it links empty and double to $\uparrow$ and $\downarrow$, but not empty to double or $\uparrow$ to $\downarrow$. The four states form a ring.

Spin reversal and the particle-hole exchange make all four links equal in magnitude, say $w$. They also give empty and double a common diagonal energy $\alpha$, and $\uparrow$ and $\downarrow$ a common $\gamma$. The ground state has amplitudes $x=\sqrt d$ on the first pair and $y=\sqrt{1/2-d}$ on the second. Since it is unique, $\alpha$ and $\gamma$ lie above $E_0$. The eigenvalue equation then requires both links at each state to be negative, because links of opposite sign would cancel and give $\alpha=E_0$ or $\gamma=E_0$, and two positive links would put $\alpha$ or $\gamma$ below $E_0$. So

$$\alpha x-2wy=E_0x,\qquad \gamma y-2wx=E_0y .$$

With $g=\gamma-E_0=2wx/y$ and $R=y^2/x^2$, this gives $\alpha-E_0=2wy/x=Rg$ and $w^2=Rg^2/4$.

Now remove the partner of the empty state. The double state remains, coupled to the normalized sum of $\uparrow$ and $\downarrow$ with strength $\sqrt2\,w$. If instead the partner of $\uparrow$ is removed, $\downarrow$ remains, coupled to the normalized sum of empty and double, again with strength $\sqrt2\,w$. Both are two-level problems with diagonal energies $\alpha$ and $\gamma$. The lower level lies $\delta$ above $E_0$, where

$$(Rg-\delta)(g-\delta)=2w^2=\tfrac12Rg^2\quad\Rightarrow\quad \delta^2-(1+R)g\,\delta+\tfrac12Rg^2=0,$$

$$\delta=\frac g2\Big[1+R-\sqrt{(1+R)^2-2R}\Big]=\frac g2\Big[1+R-\sqrt{1+R^2}\Big].$$

So within this sector the energy is the same in all four cases.

To obtain a number I need $g$. The normalized difference of the $\uparrow$ and $\downarrow$ states decouples from the other two, because its links cancel, so it is an embedded eigenstate at $\gamma$. I identify it with the first embedded excitation, $g=1.2027\,t$. With $R=0.401871/0.098129=4.095$,

$$\delta=0.6014\,t\times(5.095-4.216)=0.529\,t ,$$

which matches the computed rise. The agreement supports two assumptions that the program does not test separately: this identification, and that the lowest level after a removal stays in this sector.

**Q.** You mention an embedded excitation of $1.2027\,t$, but the full chain has its first excitation at $0.401\,t$. Is the embedding wrong after all?

**A.** It is exact for the ground state and makes no such promise for excited states. The bath was built from $|\Psi\rangle$, and an excited state generally needs environment states that $|\Psi\rangle$ does not contain.

The error has a definite direction. Number the levels from $j=0$ in both problems. The lowest $j+1$ embedded eigenvectors span a space of dimension $j+1$. Orthogonality to the lowest $j$ full eigenvectors imposes $j$ linear conditions, so some normalized $|\chi\rangle$ in that space satisfies them all. Then

$$E_j^{\rm full}\le\langle\chi|H|\chi\rangle\le E_j^{\rm emb}.$$

The first inequality holds because $|\chi\rangle$ contains only full levels from $j$ upward, the second because it contains only embedded levels up to $j$. Embedded levels therefore never lie below their full counterparts. As the two ground energies agree, the gap cannot shrink, and a unique ground state stays unique.

**Q.** And if the ground state is not unique?

**A.** Then you choose one ground state, and the proof covers that one. Others need not survive. In a random 21-state problem with $m=3$ and two ground states at energy zero, the embedded problem built from one of them has a single level at zero. Its next level is at $4.79$ in the arbitrary energy unit of that test. An embedding of this kind can therefore hide a degeneracy.

**Q.** My main objection remains. You need $|\Psi\rangle$ to build the bath, and once you have $|\Psi\rangle$ the problem is solved.

**A.** That is correct. The theorem says that a small exact embedding exists; it does not provide a cheap way to find it. Here the $16\times16$ matrix was obtained after the 4096-state problem had been solved.

Its practical meaning is that the number of bath states is bounded by the size of the fragment, so one may try to guess the bath from a simpler state. Density-matrix embedding methods start from this idea. The guess then carries the error.

**Q.** How large is that error if you take the bath from the chain without repulsion?

**A.** Build the four bath states from the ground state $|\Psi_0\rangle$ at $U=0$, but project the Hamiltonian with $U=4t$. The lowest embedded energy is $-13.376\,t$, which is

$$-13.37642\,t-(-15.09257\,t)=1.716\,t$$

above the exact value. It has to lie above, since every state in the projected space is a trial state for $H$. It also cannot exceed the energy of $|\Psi_0\rangle$ itself, because $|\Psi_0\rangle$ lies in that space. That energy is $-12.988\,t$, so solving the embedded problem gains $0.388\,t$ over the trial state.

Most of the error remains. The fragment can adjust to the repulsion, but the five environment sites are confined to four states that were shaped without it. Four random environment states do much worse, at $-7.217\,t$. Having the right number of bath states is not sufficient; they must span the right space.

This estimate belongs to one particular scheme: a single fragment, with the lowest embedded eigenvalue taken as the total energy. The state $|\Psi_0\rangle$ is a Slater determinant with three occupied orbitals per spin. Mixing them among themselves leaves the state unchanged, and they can be mixed so that two have no amplitude on the fragment site. These two form a filled core in the environment. The third is a combination of the site orbital and one environment orbital orthogonal to the core, the bath orbital. Expanding the product shows that the four bath states are the four occupations of this bath orbital on top of the core. Density-matrix embedding in its usual form builds its bath in this way from a mean-field determinant. That method, however, embeds every fragment in turn and adds up their energy contributions. Each contribution comes from a different embedded state, so the sum is not the expectation value of $H$ in one state and the variational argument does not apply to it. Its error is not computed here, and $1.716\,t$ should not be read as the error of that method.

**Q.** Would a larger fragment change the exact statement?

**A.** The statement stays the same, but the bound grows quickly. For the third and fourth sites together, $m=16$ and $n=256$. The calculation finds $r=16$, so the embedded dimension is $16\times16=256$, and the ground energy is again $-15.0926\,t$. The Schmidt weights now range from $0.760$ down to $6.7\times10^{-4}$.

For a fragment of $L_A$ Hubbard sites, $m=4^{L_A}$, and the embedded dimension can reach $m^2=16^{L_A}$. The bound does not depend on the length of the chain, but it is exponential in the size of the fragment. Once $m\ge n$, the bath may be the entire environment, and the embedding then need not reduce the problem at all. The program checks such a case too, with $m=7$ and $n=3$.

## Table of computed values

```
Sites L = 6; hopping t = 1.0; U = 4.0 t; mu = 2.0 t
Full Fock-space dimension: 4096
Mean particle number in the ground state: 6.000000
-- one-site fragment (third site) --
Fragment dimension m = 4, environment dimension n = 1024
Number of bath states r = 4, embedded dimension = 16
Schmidt weights p_k: 0.401871 0.401871 0.098129 0.098129
Site-state probabilities (empty, down, up, double): 0.098129 0.401871 0.401871 0.098129
Ground energy, full:      -15.09256532 t
Ground energy, embedded:  -15.09256532 t
Overlap of embedded and full ground state: 1.0000000000
Double occupancy, full:     0.09812878
Double occupancy, embedded: 0.09812878
<Sz Sz> sites 1,2, full:     -0.17902281 hbar^2
<Sz Sz> sites 1,2, embedded: -0.17902281 hbar^2
First excitation energy, full:     0.401069 t
First excitation energy, embedded: 1.202750 t
-- baths that fail (lowest embedded energy) --
Bath partner of 'empty' removed: -14.563549 t
Bath partner of 'down' removed: -14.563549 t
Bath partner of 'up' removed: -14.563549 t
Bath partner of 'double' removed: -14.563549 t
Four random bath states: -7.216706 t
Bath from the U = 0 ground state: -13.376418 t
Energy expectation of the U = 0 ground state: -12.987918 t
-- two-site fragment (third and fourth site) --
Fragment dimension m = 16, environment dimension n = 256
Number of bath states r = 16, embedded dimension = 256
Largest and smallest weight: 0.759554 6.650e-04
Ground energy, embedded: -15.09256532 t
-- degenerate test: random 21-state H, m = 3, two levels at 0 --
Second embedded level (arbitrary energy unit): 4.7931
```
